# An Indirect Band Gap Does Not Make a Poor Transistor Channel

Suppose channel materials are screened by the rule that an indirect gap means a weak transistor. Of the two channels below, which have the same gap of 1.5 eV, the rule rejects one. For the current direction studied here, the rejected channel carries 97% of the ballistic current of the accepted one at equal electron density, and at equal source Fermi level the currents agree to the digits that matter. The rule has taken a property of light absorption for a property of current.

## Two channels with the same gap

Take a square lattice with constant \(a=0.32\) nm and two orbitals per cell, \(s\) and \(p_x\). In this basis

\[
H(\mathbf k)=\begin{pmatrix}E_s & 2i\lambda\sin k_xa\\ -2i\lambda\sin k_xa & E_p\end{pmatrix},
\]
\[
E_s=2t(2-\cos k_xa-\cos k_ya).
\]

Here \(t=\hbar^2/(2ma^2)=0.744\) eV, which gives the uncoupled \(s\) band the mass \(m=0.50\,m_0\), and \(\lambda=0.20\) eV. The channels differ in the sign of the valence hopping:

\[
E_p=-E_g-2t_v\left(2\mp\cos k_xa\mp\cos k_ya\right),
\]

with \(E_g=1.5\) eV and \(t_v=0.15\) eV. The upper signs put the valence maximum at \(\mathbf k=0\) (direct channel), the lower signs at the zone corner \((\pi/a,\pi/a)\) (indirect channel).

The coupling pushes the two levels apart at each \(\mathbf k\), so the conduction band stays at or above \(E_s\ge0\) and the valence band at or below \(E_p\le-E_g\). It vanishes at both band edges, because \(\sin0=\sin\pi=0\). Both fundamental gaps are therefore 1.5 eV.

The optical gaps differ. A photon of 1.5 eV has wavevector 0.0076 nm\(^{-1}\), while the band edges of the indirect channel lie \(\sqrt2\,\pi/a=13.9\) nm\(^{-1}\) apart. Without a phonon or a defect, absorption is vertical in \(\mathbf k\). In the indirect channel

\[
E_s-E_p=E_g+4t+4t_v-2(t-t_v)(\cos k_xa+\cos k_ya).
\]

Since \(t>t_v\), this is smallest at \(\mathbf k=0\), where the coupling is zero. Its value there is \(E_g+8t_v=2.7\) eV. Vertical absorption starts at 1.5 eV in one channel and at 2.7 eV in the other. These are single-particle onsets. The attraction between electron and hole, left out here, can lower them by several tenths of an eV in two-dimensional semiconductors.

## Their masses

Near \(\mathbf k=0\), second-order perturbation theory raises the conduction level by \(|H_{sp}|^2/\Delta\), where \(\Delta\) is the vertical gap at that point:

\[
E_c\simeq ta^2(k_x^2+k_y^2)+\frac{4\lambda^2a^2k_x^2}{\Delta}.
\]

Equating the coefficient of \(k_x^2\) to \(\hbar^2/(2m_x)\) and multiplying by \(2/\hbar^2\) gives

\[
\frac1{m_x}=\frac1m+\frac{8\lambda^2a^2}{\hbar^2\Delta},\qquad m_y=m .
\]

With \(\Delta=1.5\) eV the mass along \(x\) is \(0.437\,m_0\); with \(\Delta=2.7\) eV it is \(0.463\,m_0\). Moving the valence maximum has thus changed the conduction band a little, and any change of current must come through that band.

## Their currents

Let current flow along \(x\). In a ballistic transistor with a smooth barrier, the forward-moving states at the barrier top are filled from the source and the backward-moving ones from the drain. The occupations are

\[
f_{S,D}(E)=\frac1{1+e^{(E-\mu_{S,D})/kT}},\qquad \mu_D=\mu_S-qV_D .
\]

Energies are measured from the conduction minimum at the barrier top, \(q>0\), and \(J\) is the magnitude of the current per width. Spin gives \(g_s=2\), and \(g_v\) counts equivalent valleys, here one. Take \(T=300\) K, \(kT=25.85\) meV, \(V_D=0.60\) V and \(n=10^{13}\) cm\(^{-2}\). The bias \(V_D\) is internal, without the voltage lost in the contacts.

**Charge.** A parabolic valley has \(\sqrt{m_xm_y}/(2\pi\hbar^2)\) states per area and energy for each spin. Half of them move forward. Because \(\int_0^\infty f\,dE=kT\ln(1+e^{\mu/kT})\),

\[
n=\frac{g_sg_v\sqrt{m_xm_y}\,kT}{4\pi\hbar^2}\left[\ln(1+e^{\eta_S})+\ln(1+e^{\eta_D})\right],
\]

with \(\eta_{S,D}=\mu_{S,D}/kT\). The drain term is negligible here, since \(\mu_D\) lies about 0.5 eV below the band. For the indirect channel \(\sqrt{m_xm_y}=0.481\,m_0\) and the prefactor is \(2.60\times10^{12}\) cm\(^{-2}\). Hence

\[
\eta_S=\ln\left(e^{10/2.60}-1\right)\simeq3.83,\qquad \mu_S\simeq99\ \text{meV}.
\]

The full lattice band gives 98 meV.

**Current.** At fixed \(k_y\), a forward state carries velocity \(v_x=\hbar^{-1}\partial E/\partial k_x\), so \(v_x\,dk_x=dE/\hbar\). The velocity cancels against the one-dimensional density of states. What remains is the range of \(k_y\) that has a state at energy \(E\), namely \(|k_y|<\sqrt{2m_yE}/\hbar\). Its length divided by \(2\pi\) is the number of modes per width,

\[
\frac MW=g_v\frac{\sqrt{2m_yE}}{\pi\hbar},
\]

spin not included. With \(x=E/kT\) the current becomes

\[
J=\frac{g_sg_vq}{h}\frac{\sqrt{2m_ykT}}{\pi\hbar}\,kT\left[F(\eta_S)-F(\eta_D)\right],
\]
\[
F(\eta)=\int_0^\infty\frac{\sqrt x\,dx}{1+e^{x-\eta}} .
\]

The factor before the bracket is 0.371 mA/µm and \(F(3.83)\simeq5.44\), so \(J\simeq2.02\) mA/µm. Summing \(v_xf\) over the whole zone of the lattice model, valence band included, gives 2.00 mA/µm. The parabola is about 1% too high.

The lattice results for the two channels, at the same density, are:

| | direct | indirect |
|---|---|---|
| vertical onset (eV) | 1.50 | 2.70 |
| \(\mu_S\) (meV) | 100 | 98 |
| \(J/(qn)\) (10⁷ cm/s) | 1.29 | 1.25 |
| \(J\) (mA/µm) | 2.06 | 2.00 |

The optical onset has moved by 1.2 eV and the current by 3%.

If instead both channels have the source Fermi level of the direct one, both carry 2.06 mA/µm, with a computed ratio of 1.00002. The difference from 1 is grid error, which falls by a factor of four when the number of points along \(k_x\) is doubled. At fixed \(k_y\) the forward branch begins at \(k_x=0\), where the coupling vanishes, so its lowest energy is \(2t(1-\cos k_ya)\) in both channels. The modes open at the same energies. The different slopes above those energies drop out, as \(v_x\,dk_x=dE/\hbar\) says.

This agreement belongs to current along \(x\). For current along \(y\) the modes are labelled by \(k_x\), and their opening energies contain the coupling. The indirect channel then carries 2.6% more current at equal Fermi level and 0.7% less at equal density. The cause is again the changed conduction band.

## The general statement

Consider a channel that is uniform across its width, with a barrier smooth enough that the transmission steps from 0 to 1 at its top, reservoirs able to fill all modes there, no scattering, and no open interband process. Then

\[
J=\frac{g_sq}{h}\int\frac{M(E)}{W}\,[f_S(E)-f_D(E)]\,dE,
\]

where \(M\) counts the forward-moving conduction modes at the barrier top. The position of the valence maximum does not enter, nor does any optical matrix element. For a given conduction band and given Fermi levels, direct and indirect gaps yield the same current.

**Velocity.** Let \(|u\rangle\) be a normalized eigenvector of \(H(\mathbf k)\) with energy \(E\), and let \(\partial\) denote \(\partial/\partial k_x\). Differentiating \(E=\langle u|H|u\rangle\) gives

\[
\partial E=\langle u|\partial H|u\rangle+E\left(\langle\partial u|u\rangle+\langle u|\partial u\rangle\right)=\langle u|\partial H|u\rangle .
\]

The bracket vanishes because it is the derivative of \(\langle u|u\rangle=1\). The current carried by a state is thus set by a diagonal element, the slope of its own band. Light absorption uses the element between two bands.

At the conduction minimum of both channels the slope is zero, while the interband element of \(\hbar^{-1}\partial H\) is \(2\lambda a/\hbar=1.9\times10^7\) cm/s. A large optical element can therefore accompany zero velocity. An on-site dipole \(d\) between the orbitals, set to zero here, would add a term proportional to \(i[H,d]\) to the velocity operator. This can change the optical element, but its diagonal part is \(i(E-E)\langle u|d|u\rangle=0\).

**Full valence band.** If the valence states are filled from both contacts, their current is proportional to the integral of \(\partial E_v/\partial k_x\) over one period of \(k_x\). That integral is the difference of \(E_v\) between equivalent points, which is zero. Where in the zone \(E_v\) has its maximum makes no difference.

**Counting modes.** For the conduction band,

\[
J=g_sq\int\frac{dk_y}{2\pi}\int\frac{dk_x}{2\pi}\,\frac1\hbar\frac{\partial E_c}{\partial k_x}\,f,
\]

with \(f=f_S\) on rising parts of the band and \(f=f_D\) on falling parts. On each part, replace \(k_x\) by \(E\). Rising parts contribute \(+f_S\,dE\) and falling parts \(-f_D\,dE\). Since \(E_c\) is periodic in \(k_x\), it crosses a given energy upward as often as downward, say \(N(E,k_y)\) times. With \(2\pi\hbar=h\),

\[
J=\frac{g_sq}{h}\int dE\left[\int\frac{dk_y}{2\pi}N(E,k_y)\right](f_S-f_D).
\]

The square bracket is \(M/W\), which completes the proof. No parabolic band was assumed, and no valley was required to sit at a special point. Replacing \(E_c(\mathbf k)\) by \(E_c(\mathbf k-\mathbf Q)\) only shifts the integration variables over a full period, so it leaves \(J\) unchanged.

Counting the upward crossings of the lattice bands on a finite grid gives 2.05 mA/µm for the direct channel and 1.99 mA/µm for the indirect one. Both lie within 0.4% of the velocity sums.

**The barrier top.** The filling rule can be examined by solving the wave equation at \(k_y=0\) for a parabolic barrier 0.40 eV high and 15 nm long. At 50 meV below the top the transmission is 0.002 in both channels; at 50 meV above it is 0.997. The mode opens at the barrier top for either gap type. The step is slightly rounded: for parabolic barriers of this length, it raises the on-current by about 1% in both channels at fixed Fermi levels.

## What mass and valleys do

The comparison at fixed charge needs the injection velocity \(v=J/(qn)\), with the drain terms dropped. Two limits can be worked out.

For a strongly filled band, \(F\to\frac23\eta_S^{3/2}\) and \(\ln(1+e^{\eta_S})\to\eta_S\). Dividing \(J\) by \(qn\), and using \(h=2\pi\hbar\),

\[
v=\frac{\sqrt{2m_y}}{2\pi^2\hbar^2}\,\frac23\mu_S^{3/2}\cdot\frac{4\pi\hbar^2}{\sqrt{m_xm_y}\,\mu_S}
=\frac4{3\pi}\sqrt{\frac{2\mu_S}{m_x}} .
\]

At fixed \(n\), \(\mu_S\propto1/(g_v\sqrt{m_xm_y})\). Therefore \(v\propto g_v^{-1/2}m_x^{-3/4}m_y^{-1/4}\).

For a sparsely filled band, \(F\to\frac{\sqrt\pi}2e^{\eta_S}\) and \(\ln(1+e^{\eta_S})\to e^{\eta_S}\). The same division gives

\[
v=\sqrt{\frac{2kT}{\pi m_x}},
\]

which does not depend on \(g_v\) or \(m_y\).

For the mass ratio \(0.437/0.463\), the two limits predict an indirect-to-direct current ratio of 0.96 and 0.97. The lattice value, 0.968, lies between them. At the actual filling the parabolic formulas give 0.96, a penalty of 4% from the heavier mass along \(x\). The lattice bands, which are not exactly parabolic, reduce it to 3%.

Many indirect materials have several conduction valleys away from the zone centre. To see what these do, set \(\lambda=0\) and replace the conduction band by

\[
E_s=\frac t2(1+\cos2k_xa)+2t(1-\cos k_ya).
\]

It has minima at \(k_x=\pm\pi/(2a)\). Writing \(k_x=\pi/(2a)+\kappa\) turns the first term into \(\frac t2(1-\cos2\kappa a)\simeq t\kappa^2a^2\), so each valley has the uncoupled mass \(0.50\,m_0\). The valence maximum stays at \(\mathbf k=0\), and the gap is indirect.

Compared with one valley of the same mass, this channel carries 2.00 times the current at equal Fermi level, because it has twice the modes. At equal density the ratio is 0.81, between the limits \(1/\sqrt2\) and 1. The electrons spread over two valleys, \(\mu_S\) falls from 94 to 42 meV, and they are injected more slowly. This real penalty belongs to the valley number: the formulas contain \(g_v\) and no gap type, so a direct-gap material with two such valleys would pay it too.

A second case tests the parabolic formulas where they should work best, at 77 K and \(10^{12}\) cm\(^{-2}\). For the direct, indirect and two-valley channels the lattice currents are 0.0812, 0.0786 and 0.0681 mA/µm. The formulas give 0.0816, 0.0789 and 0.0684 mA/µm, high by about half a percent. About half of this difference is grid error: with more points along \(k_x\) the lattice currents rise to 0.0814, 0.0787 and 0.0682 mA/µm.

## Real devices, and where gap type returns

The gap and the conduction masses are round values in the rough regime of semiconducting transition-metal dichalcogenide channels: a gap between 1 and 2 eV and conduction masses near half the free-electron mass. The valence masses of the model are larger, about 1.4 to 2.5 \(m_0\), but the full valence band carries no net current. The model describes no particular compound, and it has one conduction valley where monolayers of this family have at least two. With two valleys of the indirect channel's masses at the same density, the parabolic formulas give 1.6 instead of 2.0 mA/µm. Silicon, the standard transistor channel, has an indirect gap. The current near 2 mA/µm is a ballistic reference, and real devices break at least two of its assumptions, perfect contacts and the absence of scattering. With a rough 200 Ω µm per contact, 2.00 mA/µm would drop 0.40 V at each contact, on top of the internal 0.60 V. If 0.60 V were the whole terminal voltage, the contacts alone would limit the current to \(0.60/400\) A/µm, or 1.5 mA/µm.

**Scattering.** A rough mobility \(\mu_n=100\) cm²/Vs gives a mean free path \(\ell_0\) through \(nq\mu_n=(2q^2/h)\langle M/W\rangle\ell_0\), where the average is over the thermally active modes at equilibrium. The result is 9.2 nm. Let a fraction \(\mathcal T=\ell_0/(\ell_0+\ell)\) of the injected electrons escape backscattering in a critical length \(\ell\). The charge is then proportional to \(1+(1-\mathcal T)\) and the current to \(\mathcal T\), if both directions have the same mean speed. If that speed is also taken to stay at its ballistic value, the current at fixed charge is the ballistic one multiplied by

\[
\frac{\mathcal T}{2-\mathcal T}=\frac{\ell_0}{\ell_0+2\ell}.
\]

If \(\ell\) is the 0.65 nm over which a linear potential falls by \(kT/q\), the factor is 0.88. If it is the whole 15 nm, the factor is 0.24. The current would be 1.8 or 0.5 mA/µm, a far larger change than the 3% between the gap types. The shorter length is optimistic, since a smooth barrier is flat at its top and the electron wavelength at the Fermi level is about 6 nm. Scattering between conduction valleys can lower the mobility, but it depends on where those valleys lie relative to one another, not on the valence maximum.

**Gate control.** The comparison at fixed charge is close to one at fixed gate voltage when the Fermi levels differ little. For an oxide equivalent to 1 nm of SiO₂, the charge requires 0.46 V across the oxide. The direct and indirect channels differ by 2 meV in \(\mu_S\), about half a percent of this. The two-valley channel gains 52 meV on its one-valley partner, so at equal gate voltage it could hold up to about 11% more charge, which recovers part of its loss.

**Leakage.** With the 0.40 eV barrier, taken as symmetric and without the drain drop, tunnelling under it and reflection above it together multiply the classical off-current by 1.17 in the direct channel and 1.16 in the indirect one. If the 0.60 V also falls within the 15 nm, the barrier becomes thinner and both factors rise to about 1.3. This is intraband tunnelling. Interband tunnelling needs the valence top under the barrier, at \(0.40-1.50=-1.10\) eV relative to the source conduction edge, to rise above the drain conduction edge at \(-0.60\) eV. It misses by 0.50 eV, so the process is closed for both gap types. If the gap were smaller than the barrier plus \(qV_D\), here 1.0 eV, the window would open and the general statement would lose one of its conditions. The gap type would then matter. In a channel uniform across its width \(k_y\) is conserved, while the band edges of the indirect channel differ by \(\pi/a\) in \(k_y\). Tunnelling between them needs a phonon or a defect to supply this wavevector. Without one, the smallest gap at fixed \(k_y\) is \(E_g+4t_v=2.1\) eV. That requirement tends to suppress leakage, which favours the indirect channel.

**Temperature.** At 400 K and equal density the ballistic current of the indirect channel is 2.09 mA/µm, 5% above its value at 300 K. This figure leaves out any change in scattering.

To rank n-type channels for on-current at a given gate stack and channel length, one therefore needs at least the conduction masses, the valley number, the mobility and the contact resistance. The gap must be large enough to keep interband leakage closed at the intended bias. Whether it is direct strongly affects how well the material absorbs and emits light near the gap energy.

## Computed values

```
lattice constant 0.32 nm; uncoupled mass 0.50 m0
hopping: conduction 0.744 eV, valence 0.15 eV; coupling 0.20 eV
temperature 300 K, kT 25.85 meV; internal drain bias 0.60 V
electron density 1.0e+13 cm^-2; channel length 15 nm
--- direct channel
fundamental gap 1.500 eV; vertical onset 1.500 eV
mass along x 0.4373 m0; mass along y 0.50 m0
interband velocity element at minimum 1.945e+07 cm/s
source Fermi level above minimum 100.15 meV
injection velocity 1.287e+07 cm/s
current, k-space sum 2.0617 mA/um
current, counted modes 2.0538 mA/um
current at the direct channel's Fermi level 2.0617 mA/um
transmission 50 meV below / above barrier top 0.0020 / 0.9970
off-state current factor from quantum transmission 1.168
--- indirect channel
fundamental gap 1.500 eV; vertical onset 2.700 eV
mass along x 0.4631 m0; mass along y 0.50 m0
interband velocity element at minimum 1.945e+07 cm/s
source Fermi level above minimum 97.72 meV
injection velocity 1.245e+07 cm/s
current, k-space sum 1.9952 mA/um
current, counted modes 1.9873 mA/um
current at the direct channel's Fermi level 2.0618 mA/um
transmission 50 meV below / above barrier top 0.0017 / 0.9967
off-state current factor from quantum transmission 1.157
--- comparisons
indirect/direct current at equal density 0.9677
indirect/direct current at equal Fermi level 1.00002
wavevector between band edges, indirect 13.88 nm^-1
photon wavevector at the gap energy 0.00760 nm^-1
one valley, no coupling: Fermi level 94.14 meV, current 1.8993 mA/um
two valleys, no coupling: Fermi level 42.48 meV, current 1.5365 mA/um
two/one valley current at equal density 0.8090
two/one valley current at equal Fermi level 2.0000
--- parabolic check at 77 K and 1e+12 cm^-2
direct: lattice 0.08122, formula 0.08161 mA/um
indirect: lattice 0.07857, formula 0.07886 mA/um
two-valley: lattice 0.06806, formula 0.06844 mA/um
--- neglected effects, indirect channel
parabolic formula at the example density 2.0202 mA/um
current at 400 K and equal density 2.0889 mA/um
mean free path for 100 cm2/Vs: 9.22 nm
kT layer for a linear potential drop 0.65 nm
ballistic ratio, kT layer / whole length 0.88 / 0.24
drop per contact at 200 ohm um: 0.399 V
off-state barrier 0.40 eV; interband window closed by 0.50 eV
average drain field 0.40 MV/cm
oxide voltage for the charge at 1 nm EOT: 0.464 V
```
